\section{The decision}

Before a first-shell coordination number can be fitted to an EXAFS spectrum, a smooth background must be subtracted, and someone must choose the cutoff radius $R_b$ below which all Fourier content counts as background. If $R_b$ is too small, background stays in the data. If it is too close to the shell, and the number of knots grows with it, the background spline follows part of the shell signal and distorts it, and the fit inherits the error. This note gives the AUTOBK scheme in linear form, together with two numbers, $q$ and $s$, whose ratio $q/s$ bounds the response of the spline to the shell, called leakage, for a given cutoff. It does not bound the error from background left in the data.

\section{Model and conventions}

The photoelectron wavenumber is $k=\sqrt{2m_e(E-E_0)}/\hbar$, with $E_0$ fixed. Above the edge the absorption is written as
\begin{equation}
\mu(k)=\ell(E)+\Delta\mu\,[\,b(k)+\chi(k)\,],
\label{model}
\end{equation}
where $\ell$ is the pre-edge line, linear in $E$, $\Delta\mu$ is the known edge step, $b$ is the smooth normalized background and $\chi$ is the EXAFS. The normalization is by the constant $\Delta\mu$. If $\chi$ is wanted relative to the energy-dependent atomic absorption $\Delta\mu\,b$, the result must still be divided by $b$.

The fit covers $k_{\min}\le k\le k_{\max}$, of length $\Delta k$. The weight is $w(k)=k^2W(k)$, where the window $W$ rises from zero as a squared sine over a ramp at each end and equals one between the ramps. For a real weighted signal $y(k)$ the transform is
\begin{equation}
Y(R)=\int y(k)\,e^{2ikR}\,dk .
\end{equation}
The factor 2 makes $R$ half the path length. The scattering phase is not corrected, so a shell appears at an apparent radius that differs from its true distance.

\section{How many ordinates the low-$R$ data support}

\subsection{Energy below the cutoff}

Since $\int_{-\infty}^{\infty}e^{2ixR}dR=\pi\,\delta(x)$, the total energy is
$\int y^2dk=\pi^{-1}\int_{-\infty}^{\infty}|Y|^2dR$. The part below the cutoff is
\begin{align}
\mathcal E_b[y]&=\frac1\pi\int_{-R_b}^{R_b}|Y(R)|^2dR
=\frac2\pi\int_0^{R_b}|Y(R)|^2dR \label{energy}\\
&=\iint y(k)\,K(k-k')\,y(k')\,dk\,dk',\qquad
K(x)=\frac{\sin(2R_bx)}{\pi x}.
\end{align}
The second form in (\ref{energy}) holds because $|Y(-R)|=|Y(R)|$ for real $y$. The kernel follows from $\int_{-R_b}^{R_b}e^{2ixR}dR=\sin(2R_bx)/x$.

Let $\lambda_1\ge\lambda_2\ge\dots$ be the eigenvalues of $K$ on the fit interval. They lie between 0 and 1, because $0\le\mathcal E_b[y]\le\int y^2dk$. Their sum is the trace. With $K(0)=2R_b/\pi$ this is
\begin{equation}
\sum_j\lambda_j=\frac{2R_b\,\Delta k}{\pi}.
\label{trace}
\end{equation}

The trace is a count of parameters if most eigenvalues are near 0 or 1. To check this, take the sum of squares:
\begin{align}
\sum_j\lambda_j^2&=\int_{-\Delta k}^{\Delta k}(\Delta k-|x|)K^2(x)\,dx\nonumber\\
&=\Delta k\int_{-\infty}^{\infty}K^2dx
-2\Delta k\int_{\Delta k}^{\infty}K^2dx-2\int_0^{\Delta k}xK^2dx .
\end{align}
The first term equals $2R_b\Delta k/\pi$, because $\int_{-\infty}^{\infty}\sin^2(ax)\,x^{-2}dx=\pi a$. It cancels the trace in the difference
\begin{equation}
\sum_j\lambda_j(1-\lambda_j)=2\Delta k\int_{\Delta k}^{\infty}K^2dx
+\frac1{\pi^2}\int_0^{\Delta k}\frac{1-\cos(4R_bx)}{x}\,dx .
\end{equation}
Here $2\sin^2(2R_bx)=1-\cos(4R_bx)$ was used. The first term is at most $2/\pi^2$, since $\sin^2\le1$. The second grows as $\pi^{-2}\ln(4R_b\Delta k)$. The number of eigenvalues well away from both 0 and 1 therefore grows at most logarithmically, while the trace grows linearly. About $2R_b\Delta k/\pi$ independent functions fit below the cutoff.

\subsection{The knot rule}

The background is a cubic spline with uniform knots and not-a-knot ends, so its dimension equals its number of ordinates. That number is
\begin{equation}
N=1+\left\lfloor\frac{2R_b\,\Delta k}{\pi}\right\rfloor,\qquad N\ge4,
\label{count}
\end{equation}
where the lower limit is what a not-a-knot cubic needs. The knot spacing is $h=\Delta k/(N-1)\ge\pi/(2R_b)$. The fastest oscillation through the ordinates alternates in sign with period $2h$, like $\cos(\pi k/h)$. Setting $2R=\pi/h$ gives
\begin{equation}
R=\frac{\pi}{2h}\le R_b .
\end{equation}
This position holds for a long spline. With few knots the not-a-knot end conditions distort the oscillation near the ends. For $h=1.75$~\AA$^{-1}$ the formula gives 0.898~\AA. With a squared-sine window spanning the whole spline, the computed Fourier peak is at 0.898~\AA\ for 64 intervals but at 0.860~\AA\ for 8. A spline is also not strictly band-limited, so the rule sets a scale and is no sharp barrier.

\section{The fit as a linear operator}

Let the columns of $B$ be cardinal splines, each equal to one at one knot and zero at the others, and let $c$ be the ordinates. On a $k$ grid of step $\delta$, with quadrature nodes $R_j$ and weights $g_j$ on $[0,R_b]$, define $F$ by the row pairs
\begin{equation}
\sqrt{2g_j/\pi}\;\delta\cos(2R_jk_i),\qquad \sqrt{2g_j/\pi}\;\delta\sin(2R_jk_i).
\end{equation}
Then $\|Fy\|^2$, an ordinary sum of squares, is the quadrature form of $\mathcal E_b[y]$. For functions of $k$ the norm is $\|y\|^2=\delta\sum_iy_i^2$. AUTOBK minimizes
\begin{equation}
J(c)=\|Fw(\mu-Bc)\|^2=\|d-Ac\|^2,\qquad A=FwB,\quad d=Fw\mu .
\end{equation}
Setting the gradient $-2A^{T}(d-Ac)$ to zero gives $A^{T}Ac=A^{T}d$. If $A$ has full column rank, $c=A^{+}d$ with $A^{+}=(A^{T}A)^{-1}A^{T}$. The fitted background is therefore $P\mu$, where
\begin{equation}
P=BA^{+}Fw .
\end{equation}
No iterative search is needed when $E_0$ and $\Delta\mu$ are fixed.

\subsection{Exact form of the error}

Because $A^{+}A=1$, we have $PB=BA^{+}FwB=B$: whatever lies in the spline space is removed completely. The line $\ell$ is linear in $E=E_0+\hbar^2k^2/2m_e$, hence quadratic in $k$. Not-a-knot cubic splines contain all quadratics, so $P\ell=\ell$, and no separate pre-edge subtraction is needed to obtain $\chi$, once $\Delta\mu$ is known. Inserting (\ref{model}) gives
\begin{equation}
\chi_{\rm out}=\frac{\mu-P\mu}{\Delta\mu}=(1-P)b+(1-P)\chi,
\end{equation}
and therefore
\begin{equation}
\chi_{\rm out}-\chi=\underbrace{(1-P)b}_{\text{background left}}-\underbrace{P\chi}_{\text{leakage}} .
\label{error}
\end{equation}

\subsection{A bound on the leakage}

Define the relative leakage $L$, the low-$R$ content $q$ of the signal and the worst low-$R$ content $s$ of a weighted spline:
\begin{equation}
L=\frac{\|wP\chi\|}{\|w\chi\|},\qquad
q=\frac{\|Fw\chi\|}{\|w\chi\|},\qquad
s=\min_{c\ne0}\frac{\|FwBc\|}{\|wBc\|}.
\end{equation}
The squares $q^2$ and $s^2$ are energy fractions. The matrix $FwP=AA^{+}Fw$ contains $AA^{+}$, which is symmetric and idempotent, so it is an orthogonal projector and cannot lengthen a vector. Hence $\|FwP\chi\|\le\|Fw\chi\|$. Since $P\chi$ is itself a spline, $\|FwP\chi\|\ge s\|wP\chi\|$. Together,
\begin{equation}
L\le\frac qs .
\label{bound}
\end{equation}
The operator $P$ is an oblique projector in $k$ space, so $L$ can exceed one.

The value of $s$ is limited by the count of the previous section. The $N$-dimensional space of weighted splines contains a nonzero function orthogonal to the first $N-1$ eigenfunctions of $K$. For that function the energy fraction is at most $\lambda_N$, so
\begin{equation}
s^2\le\lambda_N .
\label{minmax}
\end{equation}
Extra ordinates push $N$ into the region of tiny eigenvalues and force $s$ towards zero.

\section{Pseudocode}

\begin{verbatim}
input: E, mu, E0, edge_step, kmin, kmax, Rb
k    = uniform grid on [kmin, kmax]
mu_k = interpolate mu to E0 + hbar^2 k^2 / (2 m)
w    = k^2 * window(k)
N    = 1 + floor(2*Rb*(kmax - kmin)/pi);  require N >= 4
B    = cardinal not-a-knot cubic splines, N uniform knots
F    = cosine and sine rows at quadrature nodes in [0, Rb]
c    = least_squares(F*diag(w)*B, F*diag(w)*mu_k)
chi  = (mu_k - B*c) / edge_step

# diagnostics, chi_model = expected first shell
Q, T = qr(diag(w)*B)
s    = smallest singular value of F*Q / sqrt(dk)
q    = norm(F*(w*chi_model)) / (sqrt(dk)*norm(w*chi_model))
report q/s
\end{verbatim}

In the pseudocode \texttt{norm} is the plain Euclidean norm, which is why $\sqrt{\delta}$ appears explicitly. A vector $Qa/\sqrt\delta$ has function norm $|a|$, so the smallest singular value of $FQ/\sqrt\delta$ is $s$.

\section{Cost and stability}

With $n$ grid points and $M$ radial nodes, building $F$ takes $2Mn$ trigonometric values, forming $A$ takes $O(MnN)$ operations and the least-squares solution $O(MN^2)$. Spectra that share the $k$ grid, knots, window and cutoff can share the factorization of $A$. Each further spectrum then costs $O(Mn+MN+nN)$.

The products in $\|Fy\|^2$ oscillate in $R$ with a total phase of up to $2R_b\Delta k$, so $M$ must grow with that number. The example uses 60 Gauss--Legendre nodes and $n=281$.

The least-squares problem should be solved by an orthogonal factorization or singular values. In the basis $Q/\sqrt\delta$, which is orthonormal in the function norm, the normal matrix has smallest eigenvalue $s^2$, so forming it squares a small $s$.

The number $1/s$ is also the worst-case amplification of low-$R$ noise; typical noise can be amplified far less. The argument behind (\ref{bound}) applies to any additive error $\eta$ in the data and gives $\|wP\eta\|\le\|Fw\eta\|/s$. Equality is reached when $Fw\eta$ points along the least-determined direction of the fit.

\section{Worked example}

The spectrum is a noise-free model with round parameters. With $k$ in \AA$^{-1}$, the shell is
\begin{equation}
\chi=\frac{N_cS_0^2f(k)}{kR^2}\,e^{-2\sigma^2k^2-2R/\Lambda}\sin[2k(R-0.35\,\text{\AA})+1],
\end{equation}
with $N_cS_0^2=8$, $R=2.5$~\AA, $\sigma^2=0.006$~\AA$^2$, $\Lambda=8$~\AA\ and $f=0.8\,e^{-[(k-6)/5]^2}$~\AA. The background is
\begin{equation}
b=1-1.2\times10^{-4}\,\frac{E-E_0}{\rm eV}+0.04\,e^{-k/6}\sin(2k\cdot0.4\,\text{\AA}+1).
\end{equation}
The fit range is 1 to 15~\AA$^{-1}$, with ramps of 1~\AA$^{-1}$. The linear phase moves the shell peak to $2.5-0.35=2.15$~\AA, where the transform indeed has its maximum.

For $R_b=1.0$~\AA\ the count is $2(1.0)(14)/\pi=8.91$, so $N=1+8=9$ and $h=14/8=1.75$~\AA$^{-1}$. Nine kernel eigenvalues exceed one half. The fit has $s=0.661$, so $s^2=0.44$, below $\lambda_9=0.68$ as (\ref{minmax}) requires. With $q=0.0080$ the bound is $L\le0.0080/0.661=0.012$. The actual leakage is 0.0057.

The scan over the cutoff gives the following, where the last three columns are weighted norms relative to $\|w\chi\|$.

\begin{center}
\begin{tabular}{rrrrrr}
$R_b$ (\AA) & $N$ & $s$ & leakage & backgr.\ left & total error\\
0.4 & 4 & 0.49 & 0.002 & 0.268 & 0.268\\
0.8 & 8 & 0.44 & 0.006 & 0.011 & 0.012\\
1.0 & 9 & 0.66 & 0.006 & 0.004 & 0.007\\
1.2 & 11 & 0.61 & 0.008 & 0.001 & 0.008\\
1.6 & 15 & 0.49 & 0.018 & 0.000 & 0.018\\
1.8 & 17 & 0.42 & 0.088 & 0.000 & 0.088\\
2.0 & 18 & 0.63 & 0.421 & 0.000 & 0.421\\
2.2 & 20 & 0.58 & 0.946 & 0.000 & 0.946
\end{tabular}
\end{center}

At $R_b=0.4$~\AA\ the spacing is $h=14/3$~\AA$^{-1}$ and $\pi/(2h)=0.34$~\AA, so the knots are too coarse for the background oscillation at 0.4~\AA. Passing this scale is not enough: at $R_b=0.6$~\AA, with $N=6$, $h=2.8$~\AA$^{-1}$ and $\pi/(2h)=0.56$~\AA, the background left is still 0.107. At the other end the spline follows the shell signal and distorts it. Among the radii scanned, the total error is smallest at 1.0~\AA, with 1.2~\AA\ almost as good. The minimum belongs to this background and this shell.

The value of $s$ does not vary smoothly. At fixed $N$ a larger $R_b$ can only raise the energy fraction of each spline, so $s$ cannot fall. It can drop when $N$ steps up by one. At 0.8~\AA\ the count 7.13 has just passed an integer and $s$ is low; at 1.0~\AA\ the count 8.91 is about to reach one and $s$ is high.

The height of the shell peak is a poor warning sign. At $R_b=2.0$~\AA\ the magnitude of the transform at 2.15~\AA\ is still 1.016 times its true value, although the leakage is 42\%. At 2.2~\AA\ it has fallen to 0.45.

A finer scan, in steps of 0.02~\AA, locates the onset for three shell distances.

\begin{center}
\begin{tabular}{cccc}
$R$ (\AA) & apparent peak (\AA) & first $L>10\%$ at (\AA) & first $L>50\%$ at (\AA)\\
2.0 & 1.65 & 1.36 & 1.52\\
2.5 & 2.15 & 1.86 & 2.02\\
3.0 & 2.65 & 2.30 & 2.52
\end{tabular}
\end{center}

For these three shells, leakage first exceeds 50\% when the cutoff is 0.13~\AA\ below the apparent peak, and first exceeds 10\% when it is 0.29 to 0.35~\AA\ below, both to within the step of the scan. The three shells share one phase shift, so the scan alone does not distinguish apparent from true distance. In the model, however, $R$ enters $\chi$ only through the phase $2k(R-0.35\,\text{\AA})$ and a constant factor that cancels in $L$, so the margin must be measured from the apparent peak, not from the true shell distance. These margins belong to the three distances and the envelope used here, and they vary somewhat with distance. A shorter $k$ range or stronger damping broadens the peak in $R$ and can call for a larger margin, so $q/s$ should be computed for each case.

The accompanying program checks the linear solution against an iterative fit to a fast Fourier transform, and checks (\ref{error}), (\ref{bound}) and (\ref{minmax}) numerically.

\section{Failure modes}

\paragraph{Too many ordinates.} Keeping $R_b=1.0$~\AA\ but doubling $N$ to 18 lowers $s$ from 0.66 to $2.2\times10^{-6}$ and raises the leakage from 0.6\% to 92\%. The cutoff is far from the shell, yet the extracted signal is corrupted by spurious spline oscillations, because the spline space now contains functions with almost no energy below the cutoff, whose amplitudes the low-$R$ data barely constrain. The number of knots must not be raised far beyond what the cutoff supports.

\paragraph{A short shell or a fast background.} If the background has structure at radii close to the apparent shell peak, no cutoff separates them. Equation (\ref{error}) then trades one error for the other.

\paragraph{Leakage that cannot be avoided.} If $(1-P)b$ is negligible, then $\chi_{\rm out}=(1-P)\chi$. The model should then be passed through the same operator, and $(1-P)\chi_{\rm model}$ fitted to $\chi_{\rm out}$. This removes the bias due to leakage, but it cannot restore information that the projection has destroyed.

\paragraph{A wrong edge step.} If $\Delta\mu'$ is used in place of $\Delta\mu$, the whole of $\chi_{\rm out}$ is multiplied by $\Delta\mu/\Delta\mu'$. This error goes directly into the fitted amplitude, whatever the cutoff.

\paragraph{The ends of the range.} The weight $w$ vanishes at $k_{\min}$ and $k_{\max}$. All errors quoted here are weighted by $w$ and therefore say little about $\chi_{\rm out}$ inside the ramps. A later analysis should use a window no wider than the one used in the background fit.

\section*{What the check program prints}
The program is published apart. Its output:
\begin{verbatim}
hbar^2/2m = 3.80998 eV angstrom^2
k range 1.0 to 15.0 1/angstrom, step 0.05, ramp 1.0
edge step 1.50; line 0.50 + (-2.0e-04/eV)(E-E0)
shell R = 2.50 angstrom, N*S0^2 = 8.0
sigma^2 = 0.0060 angstrom^2, mean free path = 8.0 angstrom
f(k): height 0.80 angstrom, center 6.0, width 5.0 1/angstrom
phase: 1.0 rad - 2k * 0.35 angstrom
background: slope -1.2e-04 per eV, oscillation amplitude 0.040,
  at R = 0.40 angstrom, phase 1 rad, decay 6.0 1/angstrom
apparent shell peak R = 2.150 angstrom
Rbkg = 1.0 angstrom: 2 Rbkg dK/pi = 8.913, ordinates N = 9
kernel eigenvalues above 1/2: 9
kernel eigenvalue number N: 0.6754
kernel eigenvalue number 2N: 5.25e-10
knot spacing 1.750 1/angstrom, pi/(2h) = 0.898 angstrom
alternating spline, 8 intervals: peak R = 0.860 angstrom
alternating spline, 64 intervals: peak R = 0.898 angstrom
s with N ordinates 0.6608, with 2N ordinates 2.18e-06
leakage with N ordinates 0.0057, with 2N ordinates 0.9238
linear fit vs FFT optimizer, relative difference 3.6e-05
relative effect of pre-edge line on chi 6.1e-14
Rbkg(angstrom)  N  q  s  leakage  background left  total error  peak kept
0.4   4   0.0021   0.4906   0.0020   0.2684   0.2683   0.9887
0.6   6   0.0037   0.4867   0.0036   0.1066   0.1057   0.9988
0.8   8   0.0056   0.4404   0.0062   0.0106   0.0118   0.9983
1.0   9   0.0080   0.6608   0.0057   0.0040   0.0071   0.9999
1.2  11   0.0110   0.6148   0.0075   0.0011   0.0076   1.0000
1.4  13   0.0152   0.5546   0.0121   0.0005   0.0121   0.9998
1.6  15   0.0204   0.4877   0.0182   0.0003   0.0182   0.9977
1.8  17   0.0720   0.4205   0.0879   0.0002   0.0879   0.9805
2.0  18   0.3719   0.6301   0.4209   0.0001   0.4209   1.0159
2.2  20   0.8003   0.5779   0.9458   0.0001   0.9458   0.4490
2.6  24   0.9995   0.4521   1.0393   0.0000   1.0393   0.0011
smallest total error 0.0071 at Rbkg = 1.0 angstrom
shell R, apparent peak, Rbkg at 10% leakage, Rbkg at 50% leakage (angstrom)
2.00 1.650 1.36 1.52
2.50 2.150 1.86 2.02
3.00 2.650 2.30 2.52
OK
\end{verbatim}
